**Bending moment of a piezoelectric film on a plate at fixed voltage**

A film of thickness $t$ on a plate of thickness $h$, held flat but free to stretch, needs the couple per unit width $M=-e_fV(h/2)(1+\tau)/(1+b\tau)$. Here $V$ is the voltage, $e_f$ the effective in-plane piezoelectric coefficient, $\tau=t/h$, and $b$ the ratio of film to plate biaxial modulus. The program solves the layered problem with full three-dimensional constants, keeping the normal strain and local field as unknowns at quadrature points. It asserts agreement with the derived moment and released curvature for $\tau$ from 0.001 to 1, and with both first-order slopes. It also asserts that the moment is independent of thickness when $b=1$, and that a strongly coupled thick film needs the non-uniform-field term in its bending stiffness. For aluminium nitride on 100 µm silicon at 20 V, the moment falls from 1.030 to 0.973 mN·m/m as the film grows from 0.25 to 4 µm. At a fixed field of 0.20 MV/cm it rises from 0.258 to 3.892 mN·m/m over the same range. The remaining output gives rough sizes for breakdown, electrode, electrostatic, thermal, residual-stress and edge effects.

## Check in Python

```python
"""
Result under test: a piezoelectric film (thickness t) on an elastic plate
(thickness h), driven at fixed voltage V, needs the holding couple per width
    M = -e_f V (h/2) (1 + t/h) / (1 + b t/h)  ->  -e_f V h/2   for t << h,
so the leading moment does not depend on the film thickness.
  e_f   effective in-plane piezoelectric coefficient at zero normal stress
  B_f, B_s  biaxial moduli of film and plate;  b = B_f / B_s
  eps_f permittivity at zero normal stress and fixed in-plane strain
  kappa curvature of the released plate: in-plane strain = eps0 + kappa z
z is measured from the plate mid-plane; the film lies on top.
The independent solver uses full three-dimensional constants and treats the
normal strain and local electric field as unknowns at quadrature points.
"""
import numpy as np
from scipy.constants import epsilon_0

STRESS = 1e11      # Pa, solver unit of stress; the field unit is 1e11 V/m
LENGTH = 1e-6      # m, solver unit of length


def material(c11, c12, c13, c33, e31=0.0, e33=0.0, eps_r=1.0, active=False):
    """Stiffnesses in Pa, piezoelectric constants in C/m^2."""
    return dict(c11=c11, c12=c12, c13=c13, c33=c33, e31=e31, e33=e33,
                eps=eps_r * epsilon_0, active=active)


def solve_stack(layers, voltage, flat):
    """Layers are (thickness in m, material), bottom first; the first is the
    plate. Returns couple (N m/m), curvature (1/m), film z (m), field (V/m)."""
    nodes, weights = np.polynomial.legendre.leggauss(5)
    points = []
    z_low = -0.5 * layers[0][0] / LENGTH
    for thickness, mat in layers:
        d = thickness / LENGTH
        for x, w in zip(nodes, weights):
            points.append((z_low + 0.5 * d * (1 + x), 0.5 * d * w, mat))
        z_low += d
    n = len(points)
    i_disp, i_eps0, i_kappa = 2 * n, 2 * n + 1, 2 * n + 2
    a = np.zeros((2 * n + 3, 2 * n + 3))
    rhs = np.zeros(2 * n + 3)
    force = np.zeros(2 * n + 3)
    moment = np.zeros(2 * n + 3)
    for i, (z, w, m) in enumerate(points):
        # zero normal stress
        a[i, i] = m["c33"] / STRESS
        a[i, i_eps0] = 2 * m["c13"] / STRESS
        a[i, i_kappa] = 2 * m["c13"] / STRESS * z
        a[i, n + i] = -m["e33"]
        if m["active"]:
            # the electric displacement is the same at every film point
            a[n + i, i] = m["e33"]
            a[n + i, i_eps0] = 2 * m["e31"]
            a[n + i, i_kappa] = 2 * m["e31"] * z
            a[n + i, n + i] = m["eps"] * STRESS
            a[n + i, i_disp] = -1.0
            a[2 * n, n + i] = w
        else:
            a[n + i, n + i] = 1.0
        stress = np.zeros(2 * n + 3)
        stress[i] = m["c13"] / STRESS
        stress[i_eps0] = (m["c11"] + m["c12"]) / STRESS
        stress[i_kappa] = (m["c11"] + m["c12"]) / STRESS * z
        stress[n + i] = -m["e31"]
        force += w * stress
        moment += w * z * stress
    rhs[2 * n] = voltage / (STRESS * LENGTH)
    a[2 * n + 1] = force
    if flat:
        a[2 * n + 2, i_kappa] = 1.0
    else:
        a[2 * n + 2] = moment
    u = np.linalg.solve(a, rhs)
    film = [i for i, p in enumerate(points) if p[2]["active"]]
    return dict(couple=float(moment @ u) * STRESS * LENGTH**2,
                kappa=u[i_kappa] / LENGTH,
                z=np.array([points[i][0] for i in film]) * LENGTH,
                field=np.array([u[n + i] for i in film]) * STRESS)


def reduced(m):
    """Biaxial modulus, effective piezoelectric coefficient, permittivity."""
    return (m["c11"] + m["c12"] - 2 * m["c13"]**2 / m["c33"],
            m["e31"] - m["e33"] * m["c13"] / m["c33"],
            m["eps"] + m["e33"]**2 / m["c33"])


def formula(h, t, plate, film, voltage, field_term=True):
    """Derived couple when held flat and curvature after release."""
    bs = reduced(plate)[0]
    bf, ef, epsf = reduced(film)
    b, tau = bf / bs, t / h
    k = 2 * ef**2 / (bf * epsf) if field_term else 0.0
    couple = -ef * voltage * h / 2 * (1 + tau) / (1 + b * tau)
    stiffness = bs * h**3 / 12 * (1 + b * (1 + k) * tau**3
                                  + 3 * b * tau * (1 + tau)**2 / (1 + b * tau))
    return couple, -couple / stiffness


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


# Rough, rounded constants of aluminium nitride and of (001) silicon
aln_data = dict(c11=400e9, c12=140e9, c13=110e9, c33=380e9,
                e31=-0.6, e33=1.5, eps_r=9.5, active=True)
aln = material(**aln_data)
silicon = material(166e9, 64e9, 64e9, 166e9)
h, t_main, volts, radius = 100e-6, 1e-6, 20.0, 5e-3
B_f, e_f, eps_f = reduced(aln)
B_s = reduced(silicon)[0]
b = B_f / B_s
k_film = 2 * e_f**2 / (B_f * eps_f)
M0 = -e_f * volts * h / 2
kappa0 = 6 * e_f * volts / (B_s * h**2)

# Effective coefficient against the compliance form d31/(s11+s12)
c = np.array([[400e9, 140e9, 110e9], [140e9, 400e9, 110e9],
              [110e9, 110e9, 380e9]])
s = np.linalg.inv(c)
d31 = (np.array([aln["e31"], aln["e31"], aln["e33"]]) @ s)[0]
assert close(d31 / (s[0, 0] + s[0, 1]), e_f, 1e-10)

# Couple and curvature for thin and thick films
for ratio in (0.001, 0.01, 0.1, 0.5, 1.0):
    stack = [(h, silicon), (ratio * h, aln)]
    m_formula, k_formula = formula(h, ratio * h, silicon, aln, volts)
    assert close(solve_stack(stack, volts, True)["couple"], m_formula, 1e-7)
    assert close(solve_stack(stack, volts, False)["kappa"], k_formula, 1e-7)

# First-order slopes in t/h, measured on the solver
tiny = 1e-4
stack = [(h, silicon), (tiny * h, aln)]
slope_M = (solve_stack(stack, volts, True)["couple"] / M0 - 1) / tiny
slope_k = (solve_stack(stack, volts, False)["kappa"] / kappa0 - 1) / tiny
# tolerances cover the second-order terms left at this thickness ratio
assert abs(slope_M - (1 - b)) < 0.005
assert abs(slope_k - (1 - 4 * b)) < 0.03

# Equal biaxial moduli: the couple is the same at every thickness
matched = material(*(silicon[q] * b for q in ("c11", "c12", "c13", "c33")))
for ratio in (0.01, 0.3, 1.0):
    r = solve_stack([(h, matched), (ratio * h, aln)], volts, True)
    assert close(r["couple"], M0, 1e-7)

# Strong coupling and thick film: the field varies through the film and
# stiffens it; leaving that term out must give a visibly wrong curvature
strong = material(**{**aln_data, "e31": -1.8, "e33": 4.5})
r = solve_stack([(h, silicon), (h, strong)], volts, False)
_, e_s, eps_s = reduced(strong)
slope_E = np.polyfit((r["z"] - h) / h, r["field"], 1)[0] / h
assert close(slope_E, -2 * e_s / eps_s * r["kappa"], 1e-6)
with_term = formula(h, h, silicon, strong, volts)[1]
without_term = formula(h, h, silicon, strong, volts, False)[1]
assert close(r["kappa"], with_term, 1e-7)
assert not close(r["kappa"], without_term, 0.01)

# Thickness series at fixed voltage and, for contrast, at fixed field
E_main = volts / t_main
series = []
for t in (0.25e-6, 0.5e-6, 1e-6, 2e-6, 4e-6):
    stack = [(h, silicon), (t, aln)]
    series.append((t, volts / t, -e_f * volts / t,
                   solve_stack(stack, volts, True)["couple"],
                   solve_stack(stack, volts, False)["kappa"],
                   solve_stack(stack, E_main * t, True)["couple"]))
assert abs(series[0][3] / series[-1][3] - 1) < 0.10
assert close(series[1][5] / series[0][5], 2.0, 0.01)
main = series[2]
bow = abs(main[4]) * radius**2 / 2

# Sizes of neglected effects for the main case (rough inputs)
breakdown = 4e8                       # V/m, rough
young, poisson, t_el = 330e9, 0.3, 0.1e-6   # molybdenum electrodes, rough
lam = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
mu = young / (2 * (1 + poisson))
moly = material(lam + 2 * mu, lam, lam, lam + 2 * mu)
full = [(h, silicon), (t_el, moly), (t_main, aln), (t_el, moly)]
el_M = solve_stack(full, volts, True)["couple"] / main[3] - 1
el_k = solve_stack(full, volts, False)["kappa"] / main[4] - 1
maxwell = (1 + aln["c13"] / aln["c33"]) * eps_f * E_main**2 / 2
maxwell_share = maxwell / abs(e_f * E_main)
mismatch = 1.6e-6                     # 1/K, film minus plate, rough
thermal_share = B_f * mismatch * t_main / abs(e_f * volts)
residual = 100e6                      # Pa, rough film stress
residual_bow = 6 * residual * t_main / (B_s * h**2) * radius**2 / 2

print("INPUTS (rough, rounded material constants)")
print("AlN C11, C12, C13, C33 =", *(f"{aln[q]/1e9:.0f}" for q in
      ("c11", "c12", "c13", "c33")), "GPa")
print(f"AlN e31 = {aln['e31']:.2f}, e33 = {aln['e33']:.2f} C/m2")
print(f"AlN relative permittivity, clamped = {aln['eps']/epsilon_0:.1f}")
print(f"Si C11 = {silicon['c11']/1e9:.0f}, C12 = {silicon['c12']/1e9:.0f} GPa")
print(f"plate thickness = {h*1e6:.0f} um, plate radius = {radius*1e3:.0f} mm")
print(f"voltage = {volts:.0f} V, main film thickness = {t_main*1e6:.1f} um")
print("REDUCED CONSTANTS")
print(f"film biaxial modulus B_f = {B_f/1e9:.1f} GPa")
print(f"plate biaxial modulus B_s = {B_s/1e9:.1f} GPa")
print(f"modulus ratio b = {b:.3f}")
print(f"e_f = {e_f:.4f} C/m2, d31 = {d31*1e12:.3f} pm/V")
print(f"eps_f / eps_0 = {eps_f/epsilon_0:.2f}, coupling k = {k_film:.4f}")
print("THIN-FILM LIMIT")
print(f"active line force -e_f V = {-e_f*volts:.2f} N/m")
print(f"moment -e_f V h/2 = {M0*1e3:.4f} mN m/m")
print(f"curvature 6 e_f V/(B_s h^2) = {kappa0:.5f} 1/m")
print(f"solver slope of moment = {slope_M:.3f}, 1-b = {1-b:.3f}")
print(f"solver slope of curvature = {slope_k:.3f}, 1-4b = {1-4*b:.3f}")
print("SERIES: t (um), E (MV/cm), active stress (MPa), M (mN m/m),")
print("  M/M0, curvature (1/m), curvature/limit, M at fixed field (mN m/m)")
for t, E, sig, M, kap, M_field in series:
    print(f"{t*1e6:5.2f} {E/1e8:6.3f} {sig/1e6:7.2f} {M*1e3:7.4f} "
          f"{M/M0:7.4f} {kap:9.5f} {kap/kappa0:7.4f} {M_field*1e3:7.4f}")
print(f"fixed field used for the last column = {E_main/1e8:.2f} MV/cm")
print(f"main case: radius of curvature = {1/abs(main[4]):.2f} m")
print(f"main case: bow centre to edge = {bow*1e6:.3f} um")
print("STRONG-COUPLING TEST (e31, e33 tripled, t = h)")
print(f"curvature: solver {r['kappa']:.6f}, formula {with_term:.6f} 1/m")
print(f"curvature without field term = {without_term:.6f} 1/m")
print("NEGLECTED EFFECTS, main case")
print(f"rough breakdown field = {breakdown/1e8:.0f} MV/cm")
print(f"thinnest film at this voltage = {volts/breakdown*1e9:.0f} nm")
print(f"Mo electrodes: {young/1e9:.0f} GPa, Poisson {poisson:.1f}, "
      f"2 x {t_el*1e9:.0f} nm")
print(f"  change of moment = {100*el_M:.2f} %, of curvature = {100*el_k:.2f} %")
print(f"Maxwell stress / active stress = {100*maxwell_share:.3f} %")
print(f"thermal mismatch = {mismatch*1e6:.1f} ppm/K")
print(f"  thermal / piezoelectric force = {100*thermal_share:.2f} % per K")
print(f"residual stress {residual/1e6:.0f} MPa: bow = {residual_bow*1e6:.2f} um")
print(f"  (residual bow / plate thickness)^2 = "
      f"{100*(residual_bow/h)**2:.3f} %")
print(f"edge zone: plate thickness / radius = {100*h/radius:.1f} %")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough, rounded material constants)
AlN C11, C12, C13, C33 = 400 140 110 380 GPa
AlN e31 = -0.60, e33 = 1.50 C/m2
AlN relative permittivity, clamped = 9.5
Si C11 = 166, C12 = 64 GPa
plate thickness = 100 um, plate radius = 5 mm
voltage = 20 V, main film thickness = 1.0 um
REDUCED CONSTANTS
film biaxial modulus B_f = 476.3 GPa
plate biaxial modulus B_s = 180.7 GPa
modulus ratio b = 2.637
e_f = -1.0342 C/m2, d31 = -2.171 pm/V
eps_f / eps_0 = 10.17, coupling k = 0.0499
THIN-FILM LIMIT
active line force -e_f V = 20.68 N/m
moment -e_f V h/2 = 1.0342 mN m/m
curvature 6 e_f V/(B_s h^2) = -0.06870 1/m
solver slope of moment = -1.636, 1-b = -1.637
solver slope of curvature = -9.538, 1-4b = -9.547
SERIES: t (um), E (MV/cm), active stress (MPa), M (mN m/m),
  M/M0, curvature (1/m), curvature/limit, M at fixed field (mN m/m)
 0.25  0.800   82.74  1.0300  0.9959  -0.06710  0.9767  0.2575
 0.50  0.400   41.37  1.0259  0.9919  -0.06556  0.9543  0.5129
 1.00  0.200   20.68  1.0177  0.9841  -0.06268  0.9123  1.0177
 2.00  0.100   10.34  1.0021  0.9689  -0.05756  0.8379  2.0041
 4.00  0.050    5.17  0.9730  0.9408  -0.04935  0.7183  3.8919
fixed field used for the last column = 0.20 MV/cm
main case: radius of curvature = 15.96 m
main case: bow centre to edge = 0.783 um
STRONG-COUPLING TEST (e31, e33 tripled, t = h)
curvature: solver -0.008644, formula -0.008644 1/m
curvature without field term = -0.009187 1/m
NEGLECTED EFFECTS, main case
rough breakdown field = 4 MV/cm
thinnest film at this voltage = 50 nm
Mo electrodes: 330 GPa, Poisson 0.3, 2 x 100 nm
  change of moment = -0.31 %, of curvature = -1.72 %
Maxwell stress / active stress = 0.112 %
thermal mismatch = 1.6 ppm/K
  thermal / piezoelectric force = 3.68 % per K
residual stress 100 MPa: bow = 4.15 um
  (residual bow / plate thickness)^2 = 0.172 %
edge zone: plate thickness / radius = 2.0 %
finished without a failed check
```
